# Strain-Only Sheet Mobility Is Not Generally the Phonon-Limited Mobility

## What dimensions fix, and what they leave open

Take electrons of mass \(m\) in one isotropic parabolic valley of a two-dimensional sheet. Atomic units are used in the algebra: \(\hbar=e=m_e=1\) and \(1/4\pi\varepsilon_0=1\). Let \(E_1\) be the shift of the band edge per unit uniaxial strain, and \(C_{11}\) the sheet stiffness, an energy per area.

Suppose that thermal strain scatters the electrons through \(E_1\) alone. In lowest order the rate is proportional to the squared coupling \(E_1^2\). Classical strain fluctuations are proportional to \(kT/C_{11}\). The product \(E_1^2kT/C_{11}\) has the dimension energy\(^2\times\)length\(^2\). Since \(m\) has the dimension 1/(energy\(\times\)length\(^2\)), multiplying by \(m\) gives a rate. The scattering is taken as elastic, so \(kT\) enters only through the strain fluctuations. What remains is \(m\) and the electron wavevector \(k\); these form no dimensionless ratio, so no function of \(k\) can appear. With \(\mu=\tau/m\),

\[
\mu_A=c\,\frac{C_{11}}{m^2\,kT\,E_1^2},
\]

where \(c\) is a pure number.

The argument assumed the mechanism; it did not establish it. A piezoelectric sheet has a constant \(e_{11}\), a charge per length, and in these units \(2\pi e_{11}\) is an energy, just like \(E_1\). With a shear stiffness \(C_{66}\) as well, dimensions allow

\[
\mu=\frac{C_{11}}{m^2kT\,E_1^2}\;
F\!\left(\frac{2\pi e_{11}}{E_1},\frac{C_{66}}{C_{11}},\dots\right),
\]

and optical phonons add further arguments to \(F\). A strain calculation that supplies \(E_1\) and \(C_{11}\) cannot determine \(F\).

## The channel that the formula contains

In a longitudinal acoustic (LA) wave of wavevector \(\mathbf q\) and amplitude \(u\), the strain along \(\mathbf q\) is \(iqu\), and the band edge shifts by \(iqE_1u\). For a sheet of area \(A\) and mass density \(\rho\), one phonon has \(|u|^2=1/(2\rho A\omega)\), so

\[
A|M|^2=\frac{E_1^2q^2}{2\rho\omega},\qquad \omega^2=\frac{C_{11}}{\rho}q^2 .
\]

Absorption carries the factor \(N\) and emission \(N+1\). If \(\omega\ll kT\), their sum is \(2N+1\simeq2kT/\omega\), and

\[
A|M|^2(2N+1)\simeq\frac{E_1^2q^2}{2\rho\omega}\,\frac{2kT}{\omega}
=\frac{E_1^2kT}{C_{11}} .
\]

This does not depend on \(q\). Neglecting the phonon energy in energy conservation, and using the density of states \(m/2\pi\) per area and spin, the golden rule gives

\[
\frac1{\tau_A}=2\pi\,\frac{m}{2\pi}\,\frac{E_1^2kT}{C_{11}}
\,\langle1-\cos\theta\rangle=\frac{mE_1^2kT}{C_{11}} .
\]

The average over the scattering angle \(\theta\) is 1, because all angles are equally likely. Hence \(c=1\).

## The counter-example

Consider electrons at the zone centre of a free-standing, planar single layer of GaN. The material matters because it is polar and has no inversion centre. The parameters are round values in the rough regime of such a sheet, neither measured nor computed here: \(m=0.25\) electron masses, \(E_1=6\) eV, \(C_{11}=9\) eV/Å\(^2\), \(C_{66}=2.5\) eV/Å\(^2\), and \(T=300\) K, so that \(kT=0.02585\) eV. The carriers are dilute and the field is low.

With the constant \(\hbar^2/m_e=7.62\) eV Å\(^2\),

\[
\frac{\hbar}{\tau_A}=\frac{0.25}{7.62}\times\frac{6^2\times0.02585}{9}\ \text{eV}
=0.00339\ \text{eV}.
\]

Dividing \(\hbar/m_e=1.158\) cm\(^2\) eV/(V s) by \(0.25\times0.00339\) eV gives \(\mu_A=1365\) cm\(^2\)/Vs. Keeping the finite LA phonon energy and the Bose occupations, with the momentum-loss rate as the relaxation rate, gives 1372 cm\(^2\)/Vs. The formula is therefore accurate for its own channel.

### Transverse acoustic waves and the strain shift

For a general strain \(\varepsilon_{ij}\), the edge shifts by \(\sum_{ij}\Xi_{ij}\varepsilon_{ij}\). A transverse (TA) wave with \(\mathbf q\) at angle \(\phi\) is polarized along \((-\sin\phi,\cos\phi)\). In the principal axes of \(\Xi\), its coupling is

\[
iqu\,(-\sin\phi,\cos\phi)\,\Xi\binom{\cos\phi}{\sin\phi}
=iqu\,\frac{\Xi_{yy}-\Xi_{xx}}2\sin2\phi .
\]

At the zone centre of this sheet, threefold symmetry forces \(\Xi_{xx}=\Xi_{yy}\), and the coupling vanishes. In a valley of lower symmetry it generally does not, and a single strain direction then misses part of the deformation coupling.

### Piezoelectric coupling

Write the polarization as \(P=P_x+iP_y\) and the shear strains as \(S=(\varepsilon_{xx}-\varepsilon_{yy})+2i\varepsilon_{xy}\), where this \(i\) labels directions in the plane. A rotation by \(\alpha\) multiplies \(P\) by \(e^{i\alpha}\) and \(S^*\) by \(e^{-2i\alpha}\). For \(\alpha=2\pi/3\) these factors are equal, whereas \(S\) and the trace of the strain acquire different ones. Threefold symmetry thus allows only \(P\propto S^*\), and the mirror \(y\to-y\) makes the coefficient real:

\[
P_x=e_{11}(\varepsilon_{xx}-\varepsilon_{yy}),\qquad P_y=-2e_{11}\varepsilon_{xy}.
\]

For an LA wave, \(\varepsilon_{xx}-\varepsilon_{yy}=iqu\cos2\phi\) and \(2\varepsilon_{xy}=iqu\sin2\phi\). The component of \(\mathbf P\) along \(\mathbf q\) is

\[
iqu\,e_{11}(\cos2\phi\cos\phi-\sin2\phi\sin\phi)=iqu\,e_{11}\cos3\phi .
\]

For a TA wave the two strains are \(-iqu\sin2\phi\) and \(iqu\cos2\phi\), and the component is \(-iqu\,e_{11}\sin3\phi\).

The bound charge is \(\sigma=-i\mathbf q\cdot\mathbf P\). Outside the sheet the potential \(V\) decays as \(e^{-q|z|}\). Its slope jumps by \(-2qV=-4\pi\sigma_{\rm tot}\), so \(V=2\pi\sigma_{\rm tot}/q\). A sheet of polarizability \(\alpha_s\) adds the induced charge \(-\alpha_sq^2V\), and solving for \(V\) gives

\[
V=\frac{2\pi\sigma}{q(1+r_0q)},\qquad r_0=2\pi\alpha_s .
\]

The magnitude of the LA coupling is therefore \(p(q)\,qu\,|\cos3\phi|\), with

\[
p(q)=\frac{2\pi e_{11}}{1+r_0q}.
\]

It has the same leading power of \(q\) as the strain shift. It is missing from \(E_1\) because \(E_1\) is defined at zero macroscopic field: a uniform strain produces a uniform polarization, which has no bound charge inside the sheet.

The strain shift is imaginary relative to \(u\), and the piezoelectric energy is real. Their squares therefore add without a cross term. Summed over LA and TA phonons,

\[
A|M|^2(2N+1)=kT\left[\frac{E_1^2+p^2\cos^23\phi}{C_{11}}
+\frac{p^2\sin^23\phi}{C_{66}}\right].
\]

With \(e_{11}=0.1\) e/Å, \(2\pi e_{11}\) corresponds to 9.05 eV, larger than \(E_1\); with \(r_0=10\) Å it falls as \(q\) grows. After averaging over the crystal direction, the piezoelectric mobilities are 4417 cm\(^2\)/Vs for LA alone and 1227 cm\(^2\)/Vs for TA alone. Their ratio is \(C_{11}/C_{66}=3.6\). The two rates have the same energy dependence, so the inverse mobilities add and give 960 cm\(^2\)/Vs. Taken one coupling at a time, the strongest acoustic scattering for these parameters is thus the transverse piezoelectric one, to which the strain-only formula assigns nothing. The margin over the deformation channel is small: at \(r_0=12\) Å the TA value is 1469 cm\(^2\)/Vs and the order reverses. The two LA couplings together still scatter somewhat more, with a joint mobility of about 1020 cm\(^2\)/Vs.

### The unscreened limit

For \(r_0\to0\), \(p\) is constant and the whole acoustic mobility regains the form of \(\mu_A\), with \(E_1\) replaced by

\[
E_{\rm app}^2=E_1^2+\frac{(2\pi e_{11})^2}{2}\left(1+\frac{C_{11}}{C_{66}}\right).
\]

Here this is \(36+\tfrac12(9.048)^2(4.6)=224\) eV\(^2\), so \(E_{\rm app}\simeq15\) eV. A mobility proportional to \(T^{-1}\) is therefore no proof that LA deformation scattering is responsible.

For finite \(r_0\), warmer electrons exchange larger \(q\), where \(p\) is smaller. The acoustic rate then rises more slowly than \(T\). The calculated acoustic mobility is 549 cm\(^2\)/Vs, and its logarithmic slope in temperature near 300 K is \(-0.74\) instead of \(-1\).

### Polar optical phonons

Let the two ions of a cell of area \(A_c\) carry Born charges \(\pm Z\) and have relative displacement \(u\). Then \(P=Zu/A_c\), and a longitudinal wave has \(|\sigma|=qZu/A_c\). The factor \(q\) cancels the \(1/q\) of the sheet potential:

\[
|V|=\frac{2\pi Zu}{A_c(1+r_0q)} .
\]

This stays finite as \(q\to0\), although a strictly uniform displacement gives no bulk charge. With reduced ionic mass \(M_r\), \(A/A_c\) cells and phonon energy \(\omega_0\), one phonon has \(|u|^2=A_c/(2M_r\omega_0A)\), and

\[
A|M|^2=\frac{(2\pi Z)^2}{2M_r\omega_0A_c(1+r_0q)^2} .
\]

This is multiplied by \(N\) for absorption and by \(N+1\) for emission. For \(Z=3\), lattice constant 3.2 Å and \(\omega_0=0.09\) eV, the occupation at 300 K is only 0.032, but the coupling per cell is 1.37 eV as \(q\to0\). The polar channel alone gives 921 cm\(^2\)/Vs.

## The transport equation with all channels

Optical scattering changes the electron energy, so a single relaxation time is not sufficient. Let a force \(\mathcal F\) act along \(x\), let \(f_0\propto e^{-E/kT}\), and let \(W(\mathbf k\to\mathbf k')\) be the total scattering rate. Write

\[
f=f_0\left[1+\frac{\mathcal F}{m\,kT}\,g(\mathbf k)\right].
\]

To first order in \(\mathcal F\), the drift term is \(\mathcal F\,\partial f_0/\partial k_x=-\mathcal Fk_xf_0/(m\,kT)\). It equals scattering in minus scattering out. Detailed balance, \(f_0(\mathbf k')W(\mathbf k'\to\mathbf k)=f_0(\mathbf k)W(\mathbf k\to\mathbf k')\), allows a common factor to be removed, leaving

\[
(\mathcal Cg)(\mathbf k)\equiv\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')
\,[g(\mathbf k)-g(\mathbf k')]=k_x .
\]

The mean velocity is the thermal average of \(k_x/m\) weighted with \(f\). With \(\langle a,b\rangle\) the average of \(ab\) over \(f_0\),

\[
\mu=\frac{\langle k_x,g\rangle}{m^2kT}.
\]

For rates averaged over the crystal direction, \(g=L(E)\cos\phi_{\mathbf k}\), where \(\phi_{\mathbf k}\) is the direction of \(\mathbf k\). This leaves a linear equation for \(L\) that couples energies \(\omega_0\) apart.

Its solution with deformation, piezoelectric and polar scattering is

\[
\mu=310\ \text{cm}^2/\text{Vs},\qquad \frac{\mu_A}{\mu}=4.4 .
\]

A Monte Carlo calculation of the equilibrium velocity correlation, which retains the direction of each phonon wavevector, gives 311 cm\(^2\)/Vs. Averaging over direction is therefore harmless here.

Setting \(e_{11}=Z=0\) while holding \(m\), \(E_1\) and \(C_{11}\) fixed returns the model to 1365 cm\(^2\)/Vs. Two sheets with identical inputs to the strain-only formula can thus have phonon-limited mobilities that differ severalfold (4.4 times in this model, with one \(r_0\) and a constant \(\omega_0\)), which is the counter-example.

Cooling does not restore the formula. At 100 K, \(\omega_0/kT\simeq10\), so both optical absorption and the population able to emit are exponentially small. The formula gives 4095 cm\(^2\)/Vs and the full solution about 1250 cm\(^2\)/Vs, because piezoelectric scattering remains. At 400 K the values are 1024 and 169 cm\(^2\)/Vs. Near 300 K the logarithmic slope of the full mobility is \(-2.0\).

## Intervalley scattering as a separate case

Suppose that an identical valley existed at the same energy. Let a phonon of energy \(\omega_v\) connect the valleys with an energy \(Du\), independent of angle. Then \(A|M|^2=D^2/(2\rho\omega_v)\), and

\[
\frac1{\tau_v}=\frac{mD^2}{2\rho\omega_v}
\left[N+(N+1)\,\Theta(E-\omega_v)\right].
\]

The step function \(\Theta\) permits emission only above \(\omega_v\). Scattering in does not contribute, because the final direction is random. For the round values \(D=3\) eV/Å and \(\omega_v=0.03\) eV, this channel alone gives 2257 cm\(^2\)/Vs. Added to the others, with all else fixed, it lowers 310 to 251 cm\(^2\)/Vs.

This is a what-if, not a property of the GaN sheet. For a satellite valley 1 eV higher, an assumed separation, the thermal factor is about \(10^{-17}\) and the channel is closed.

## The general statement and its proof

Let the carriers be dilute, and let the scattering rates of the channels add, \(\mathcal C=\sum_i\mathcal C_i\), each channel obeying detailed balance. Let \(\mu_i\) be the mobility with channel \(i\) alone. Then

\[
\frac1\mu\ \ge\ \sum_i\frac1{\mu_i},
\]

so \(\mu<\mu_A\) whenever any channel besides LA deformation scattering has a finite \(\mu_i\).

To prove this, use detailed balance to symmetrize the sum over initial and final states:

\[
\langle h,\mathcal Ch\rangle=\frac12\Big\langle\sum_{\mathbf k'}
W(\mathbf k\to\mathbf k')\,[h(\mathbf k)-h(\mathbf k')]^2\Big\rangle\ge0 .
\]

The same step shows that \(\mathcal C\) is symmetric, so the Cauchy–Schwarz inequality applies. For the solution \(g\) and any trial function \(h\) with \(\langle k_x,h\rangle\neq0\),

\[
\langle k_x,h\rangle^2=\langle g,\mathcal Ch\rangle^2
\le\langle g,\mathcal Cg\rangle\langle h,\mathcal Ch\rangle
=\langle k_x,g\rangle\langle h,\mathcal Ch\rangle .
\]

Equality holds for \(h=g\). Since \(\langle k_x,g\rangle=m^2kT\,\mu\),

\[
\frac1\mu=m^2kT\,\min_h\frac{\langle h,\mathcal Ch\rangle}{\langle k_x,h\rangle^2}.
\]

The numerator is a sum over channels. A single \(h\) must serve all of them, whereas each \(1/\mu_i\) is obtained with its own best \(h\). The minimum of a sum is at least the sum of the minima, which proves the inequality.

In the example, the sum of inverse mobilities is

\[
\frac1{1365}+\frac1{960}+\frac1{921}=\frac1{350}\ \text{Vs/cm}^2 .
\]

The estimate of 350 cm\(^2\)/Vs lies above the solution of 310 by 13% of the latter, as the inequality requires.

The variational form also shows when the strain-only formula is adequate. Insert \(h=k_x\), which solves the LA deformation problem up to a constant, and let \(\mathcal C'\) contain the other channels. Since \(\langle k_x^2\rangle=m\,kT\),

\[
\frac1\mu\le\frac1{\mu_A}+\frac{\langle k_x,\mathcal C'k_x\rangle}{kT}.
\]

If the last term is small compared with \(1/\mu_A\), then \(\mu_A\) approximates the phonon-limited mobility. This must be established from the other couplings; it cannot be inferred from \(E_1\) and \(C_{11}\).

Two conditions deserve emphasis. First, rates must add. Two couplings to the same phonon with a common phase would interfere, and the second could weaken the first. Second, the bound compares models with the same correct \(E_1\). A formula supplied with too large an \(E_1\) can fall below the true mobility.

## The model beside a real GaN sheet

The 310 cm\(^2\)/Vs is a result of this model, not a prediction for a sample. Free carriers screen the acoustic couplings: static screening in its long-wavelength (Debye) limit, with the polar coupling left unscreened, gives 323 cm\(^2\)/Vs at \(10^{10}\) cm\(^{-2}\) and 418 at \(10^{11}\) cm\(^{-2}\). This limit overestimates the screening at thermal wavevectors; with the \(q\)-dependent static polarizability of the dilute gas the values are 319 and 382. Both are mean-field estimates used beyond their regime: in a free-standing sheet the Coulomb energy at the mean carrier spacing is about \(kT\) at \(10^{10}\) cm\(^{-2}\) and \(3kT\) at \(10^{11}\) cm\(^{-2}\), so they indicate a trend only. At \(10^{13}\) cm\(^{-2}\) the carrier density would exceed the density of states times \(kT\), so the dilute assumption fails there, and such densities are not treated here. Raising the optical phonon energy to 0.0976 eV, its estimated value at the wavevector of an electron with energy \(\omega_0\), gives 361 cm\(^2\)/Vs; the full dispersion, \(\omega^2(q)=\omega_0^2+2\pi Z^2q/[M_rA_c(1+r_0q)]\), gives about 365. The model also uses one \(r_0\) for all fields, although the ions follow a slow acoustic field and add \(2\pi Z^2/(M_r\omega_0^2A_c)=4.1\) Å to its screening length. With 14 Å for the acoustic and 10 Å for the optical coupling, TA alone gives 1740 cm\(^2\)/Vs and the total 348, or about 416 with the dispersion as well, which makes \(\mu_A/\mu\simeq3.3\). With 10 Å for the acoustic and 5.9 Å for the optical coupling, the total at constant \(\omega_0\) is 259. The lowest-order polaron correction lowers the band curvature by about 22% (a mass rise of 22% to first order in the coupling, 28% if the curvature is inverted). The level broadening is about 0.6 \(kT\) below the emission threshold but 6 to 7 \(kT\), about twice \(\omega_0\), just above it, so the golden rule itself is strained and the total is good to little more than its order of magnitude. A carrier gains about \(kT\) per free path near 0.03 MV/cm. The low-field assumption needs fields well below this, because the nearly elastic acoustic scattering removes little energy. Electron–electron scattering is omitted; when frequent, it forces \(g\propto k_x\), for which the unscreened model gives 148 cm\(^2\)/Vs. Defects, substrate phonons and two-phonon flexural scattering are omitted and not sized. The remaining inputs and estimates are in the program and its numerical output.

A value obtained from \(E_1\), \(C_{11}\) and \(m\) alone should accordingly be reported as the mobility limited by LA deformation-potential scattering.

## Values computed for the example and the checks

```
Inputs: round values, rough regime of a GaN sheet
temperature: 300 K
effective mass: 0.25 electron masses
band-edge shift per strain E1: 6 eV
stiffness C11: 9 eV/A^2
shear stiffness C66: 2.5 eV/A^2
piezoelectric constant e11: 0.1 e/A
Born charge: 3 e
sheet screening length: 10 A
lattice constant: 3.2 A
optical phonon energy: 0.09 eV
Intermediate values
thermal energy: 0.02585 eV
optical phonon occupation: 0.03174
LA deformation rate times hbar: 0.003393 eV
piezo coupling at q=0: 9.048 eV
polar coupling at q=0: 1.366 eV
uniform/finite-q dipole potential: 0.0021
Mobilities at 300 K
strain-only formula: 1365 cm2/Vs
same, finite LA phonon energy: 1372 cm2/Vs
piezo LA alone: 4417 cm2/Vs
piezo TA alone: 1227 cm2/Vs
piezo LA+TA alone: 960.2 cm2/Vs
polar optical alone: 921.4 cm2/Vs
all acoustic channels: 549 cm2/Vs
all channels, Boltzmann: 310.4 cm2/Vs
all channels, Monte Carlo: 311.2 cm2/Vs
inverse-mobility sum: 349.7 cm2/Vs
strain-only / all channels: 4.398
T exponent, all acoustic: -0.738
T exponent, all channels: -2.03
100 K: strain-only 4095, all 1251 cm2/Vs
200 K: strain-only 2047, all 631 cm2/Vs
400 K: strain-only 1024, all 169 cm2/Vs
What-if: partner valley at equal energy
intervalley coupling: 3 eV/A
intervalley phonon energy: 0.03 eV
intervalley alone: 2257 cm2/Vs
all channels plus intervalley: 251 cm2/Vs
thermal factor, valley 1 eV higher: 1.6e-17
Sizes of neglected effects
all channels, screened, 1e10 cm^-2: 323.1 cm2/Vs
all channels, screened, 1e11 cm^-2: 418.5 cm2/Vs
density/(state density*kT), 1e11 cm^-2: 0.037
dispersed optical energy: 0.09762 eV
all channels at that energy: 361.1 cm2/Vs
assumed rough gap: 3 eV
nonparabolic mass rise at 2kT: 1.9 %
lowest-order polaron mass rise: 22 %
level broadening / kT: 0.58
carrier-heating field scale: 0.031 MV/cm
```
